# The hybridization-expansion segment algorithm for the Anderson impurity model, part 2

The Anderson impurity model is sampled by Monte Carlo over histories in imaginary time $[0,\beta)$, with $\hbar=k_B=1$ and energies measured from the chemical potential. Here $H=H_0+H_{\rm hyb}$, $H_0=H_{\rm loc}+H_{\rm bath}$,

$$H_{\rm loc}=\varepsilon_d(n_\uparrow+n_\downarrow)+Un_\uparrow n_\downarrow,\qquad H_{\rm bath}=\sum_{p\sigma}\varepsilon_p c^\dagger_{p\sigma}c_{p\sigma},$$

$$H_{\rm hyb}=\sum_\sigma\left(d^\dagger_\sigma b_\sigma+b^\dagger_\sigma d_\sigma\right),\qquad b_\sigma=\sum_pV_pc_{p\sigma},$$

with real $V_p$ and $V^2=\sum_pV_p^2$. Equivalently, $d$ couples with strength $V$ to an open bath chain with hoppings $t_m$.

A configuration $C$ has, per spin, $k_\sigma$ starts $s_i$ (vertices $d^\dagger b$) alternating with $k_\sigma$ ends $e_j$ ($b^\dagger d$), and $k=k_\uparrow+k_\downarrow$. Level $d_\sigma$ is occupied on segments and empty on antisegments. A line with $k_\sigma=0$ is empty or full. With each start paired to its own segment's end, the weight is

$$w(C)=e^{-\varepsilon_d(L_\uparrow+L_\downarrow)-UO}\prod_\sigma\eta_\sigma\det D_\sigma ,$$

$$D_{ij}=\Delta(s_i-e_j),$$

$$\Delta(\tau)=-\langle Tb(\tau)b^\dagger(0)\rangle=-\sum_pV_p^2\frac{e^{-\varepsilon_p\tau}}{1+e^{-\beta\varepsilon_p}},\qquad 0<\tau<\beta .$$

$T$ orders times, $L_\sigma$ is the occupied time, $O$ the doubly occupied time, and $\eta_\sigma=-1$ if a segment wraps through $\beta$, otherwise $+1$. For $\tau<0$, $\Delta(\tau)=-\Delta(\tau+\beta)$. Also $\Delta(i\omega_n)=\sum_p\frac{V_p^2}{i\omega_n-\varepsilon_p}$, $\omega_n=(2n+1)\pi/\beta$. For a finite bath $w>0$. Averages over $C$ use probability proportional to $w$.

$M=D^{-1}$ has rows labelled by ends and columns by starts. Inserting $(s,e)$, with $Q_i=\Delta(s_i-e)$, $R_j=\Delta(s-e_j)$, gives

$$r=\Delta(s-e)-RMQ=\frac{\det D'}{\det D},$$

$$M'=\begin{pmatrix}M+MQ\,RM/r&-MQ/r\\-RM/r&1/r\end{pmatrix},$$

$$\frac{w'}{w}={\rm sgn}(e-s)\;r\;e^{\mp(\varepsilon_dl+Uo)},$$

upper sign for a segment, for length $l$ and overlap $o$ with the other spin. Removal uses $M_{ji}$ for $r$, the opposite exponent, and

$$M_{ab}\to M_{ab}-\frac{M_{ai}M_{jb}}{M_{ji}}\qquad(a\ne j,\;b\ne i).$$

Moves are accepted with probability $\min(1,A)$:

$$A_{\rm ins}=\frac{\beta\,l_{\max}}{k_\sigma+1}\frac{w'}{w},\qquad A_{\rm rem}=\frac{k_\sigma}{\beta\,l_{\max}}\frac{w'}{w},$$

where $k_\sigma$ is counted before the move and $l_{\max}$ is the largest insertable length.

For $G_\sigma(\tau)=-\langle T d_\sigma(\tau)d^\dagger_\sigma(0)\rangle$, terms with one pair cut from the bath give the estimator

$$G_\sigma(i\omega_n)=-\frac1\beta\Big\langle\sum_{ij}M_{ji}e^{i\omega_n(e_j-s_i)}\Big\rangle .$$

The one-level case is a spinless $d$ and one bath level, both at zero energy, coupled by $V$. With $x=\beta V$,

$$\frac{Z}{Z_{\rm bath}}=2+\sum_{k\ge1}\frac{x^{2k}}{(2k)!}.$$

A program checks results against traces in the full Fock space.

## Expansion order and hybridization energy

Scale $V_p\to\lambda V_p$. Then $\det D_\sigma\to\lambda^{2k_\sigma}\det D_\sigma$ and $Z(\lambda)=\sum_k\lambda^{2k}Z_k$, with $P(k)=Z_k/Z$ the distribution of orders. Applying $\lambda\partial_\lambda$ to $\ln Z$ at $\lambda=1$ gives $2\langle k\rangle$. In operator form $Z(\lambda)={\rm Tr}\,e^{-\beta(H_0+\lambda H_{\rm hyb})}$, and cyclicity gives $\partial_\lambda Z=-\beta\,{\rm Tr}[H_{\rm hyb}e^{-\beta H}]$. Hence, exactly and for any $U$,

$$\langle k\rangle=-\frac{\beta}{2}\langle H_{\rm hyb}\rangle .$$

Here $k$ counts pairs over both spins, and the factor $\frac12$ arises because a pair uses two vertices. Scaling one spin alone gives the same relation per spin.

The frequency form follows from the estimator. Multiply it by $\Delta(i\omega_n)$, sum symmetrically over all $n$, and use $\beta^{-1}\sum_n\Delta(i\omega_n)e^{-i\omega_n\tau}=\Delta(\tau)$ with $\tau=s_i-e_j\ne0$. The partial sums of this series are bounded, which allows the sum to pass inside the average:

$$\sum_n\Delta(i\omega_n)G_\sigma(i\omega_n)=-\Big\langle\sum_{ij}M_{ji}D_{ij}\Big\rangle=-\langle{\rm tr}\,MD\rangle=-\langle k_\sigma\rangle .$$

Combined with the previous result this is $\langle H_{\rm hyb}\rangle=2\beta^{-1}\sum_{\sigma n}\Delta G_\sigma$. The identity holds configuration by configuration, so comparing a measured $G$ with the measured order tests the code's bookkeeping and not its sampling. At large $\omega_n$, $\Delta\to V^2/i\omega_n$ and the averaged $G\to1/i\omega_n$, so the summand tends to $-V^2/\omega_n^2$. The estimate from a single configuration keeps oscillating in $n$ and has no such tail, so the following correction applies to the averaged $G$. A truncated sum should add $V^2/\omega_n^2$ to each term and subtract $V^2\sum_n\omega_n^{-2}=V^2\,(2\beta^2/\pi^2)(\pi^2/8)=V^2\beta^2/4$.

The width of $P(k)$ comes from a second derivative. From the power series, $(\lambda\partial_\lambda)^2\ln Z=4\langle k^2\rangle-4\langle k\rangle^2$. From the operator form, $(\lambda\partial_\lambda)^2=\lambda\partial_\lambda+\lambda^2\partial^2_\lambda$, and the second-order Dyson term about the full $H$ gives $\partial_\lambda^2Z/Z=\iint\langle TH_{\rm hyb}(\tau)H_{\rm hyb}(\tau')\rangle=\beta\int_0^\beta\langle H_{\rm hyb}(\tau)H_{\rm hyb}\rangle d\tau$, by periodicity in $\tau-\tau'$. Subtracting $(\partial_\lambda Z/Z)^2=\beta^2\langle H_{\rm hyb}\rangle^2$ leaves

$${\rm var}\,k=\frac{\langle k\rangle}{2}+\frac{\beta\chi}{4},\qquad\chi=\int_0^\beta\langle\delta H_{\rm hyb}(\tau)\,\delta H_{\rm hyb}\rangle\,d\tau,$$

with $\delta H_{\rm hyb}=H_{\rm hyb}-\langle H_{\rm hyb}\rangle$. In the eigenbasis the integrand is a sum of squared matrix elements times positive exponentials, so $\chi\ge0$ and ${\rm var}\,k\ge\langle k\rangle/2$. The one-level case approaches this bound at large $x$, where the weights $x^{2k}/(2k)!$ make $2k$ Poisson-like with mean and variance $x$.

### Kinetic energy in DMFT

For a lattice with density of states $\rho(\varepsilon)$ of zero mean, single-site DMFT takes the self-energy $\Sigma$ as local. With $\zeta=i\omega_n+\mu-\Sigma$, the local function is $G=\int\rho\,d\varepsilon/(\zeta-\varepsilon)$. For the impurity at $U=0$, the resolvent equations $(i\omega_n-\varepsilon_d)G-\sum_pV_pG_{pd}=1$ and $(i\omega_n-\varepsilon_p)G_{pd}=V_pG$ give $G^{-1}=i\omega_n-\varepsilon_d-\Delta$, and $\Sigma$ is what is subtracted further at $U\neq0$. With $\varepsilon_d=-\mu$ this reads $G^{-1}=\zeta-\Delta$, or $\Delta G=\zeta G-1$. At self-consistency the two $G$ are equal. Since $\varepsilon/(\zeta-\varepsilon)=\zeta/(\zeta-\varepsilon)-1$, the kinetic energy per site is

$$E_{\rm kin}=\frac1\beta\sum_{\sigma n}\int\!d\varepsilon\,\frac{\rho\,\varepsilon}{\zeta-\varepsilon}=\frac1\beta\sum_{\sigma n}(\zeta G-1)=\frac1\beta\sum_{\sigma n}\Delta G=-\frac{\langle k\rangle}{\beta}=\frac12\langle H_{\rm hyb}\rangle .$$

The zero mean of $\rho$ makes the summand fall as $\omega_n^{-2}$, so no convergence factor is needed. The statement that the mean order is $\beta$ times an energy is thus exact for $|E_{\rm kin}|$ at self-consistency and off by two for $|\langle H_{\rm hyb}\rangle|$. The impurity sees all of its bonds in full, while the energy per site owns half of each.

The Bethe lattice at $U=0$ checks this without Monte Carlo. The end site of a half-infinite chain with hopping $t$ obeys $G=1/(z-t^2G)$, because removing that site leaves the same chain. The solution $G=(z-\sqrt{z^2-4t^2})/2t^2$, with the branch of the root for which $G\to1/z$ at large $|z|$, has the semicircular spectral density of radius $2t$, so the end site is the self-consistent impurity with $\Delta=t^2G$. For $t=0.5$ eV, $\mu=0.2$ eV and $\beta=10\ {\rm eV}^{-1}$, the first bond of a 400-site chain has $\langle H_{\rm hyb}\rangle=-0.760838$ eV. Quadrature of $2\int\rho\,\varepsilon f\,d\varepsilon$ with the Fermi function $f$ gives $E_{\rm kin}=-0.380419$ eV. The program asserts the factor of two, and the mean order is $10\times0.380419=3.804$.

## Pseudocode

```
state per spin: lists s[], e[], matrix M, flag n0
step:
  pick spin, add/remove, segment/antisegment
  (A,B) = (s,e) for segment, (e,s) for antisegment
  g = -1 for segment, +1 for antisegment;  k = len(A)
  add:
    t0 = beta*u
    if k == 0: reject unless n0 == (antisegment); lmax = beta
    else: lmax = min (A - t0) mod beta
          reject if min (B - t0) mod beta < lmax
    l = lmax*u;  t1 = (t0 + l) mod beta
    (sn,en) = (t0,t1) for segment, (t1,t0) for antisegment
    r = Delta(sn-en) - R M Q;  o = overlap(other spin, t0, l)
    ratio = sign(en-sn) * r * exp(g*(ed*l + U*o))
    accept if u < beta*lmax/(k+1) * ratio
      border M, append sn and en, n0 = (min e < min s)
  remove:
    reject if k == 0
    pick a in A, t0 = A[a];  b = next element of B, l = its distance
    lmax = distance to next other element of A (beta if k == 1)
    (i,j) = (a,b) for segment, (b,a) for antisegment
    o = overlap(other spin, t0, l)
    ratio = sign(e[j]-s[i]) * M[j,i] * exp(-g*(ed*l + U*o))
    accept if u < k/(beta*lmax) * ratio
      rank-one downdate, drop row j and column i
      n0 = (min e < min s), or (antisegment) if the line is now bare
measure after every step, accepted or not: histogram of k
measure every few steps: L, O, sum M[j,i] exp(iw(e[j]-s[i]))
```

Each `u` is a fresh uniform number on $[0,1)$. To drop row $j$ and column $i$, the last row and column are copied over them and the lists are changed in the same way.

## Worked example

The round model parameters are $U=2$ eV, $\varepsilon_d=-0.8$ eV, $\varepsilon_p=(-0.5,0.7)$ eV, $V_p=(0.5,0.6)$ eV and $\beta=10\ {\rm eV}^{-1}$, which is $T=1160.5$ K. Then $V^2=0.61\ {\rm eV}^2$, $\omega_0=0.31416$ eV and $\Delta(i\omega_0)=-0.0696-0.4174i$ eV. In chain form $V=0.7810$ eV, the first site lies at $(0.25\times(-0.5)+0.36\times0.7)/0.61=0.2082$ eV, the second at $-0.0082$ eV, and $t_1=0.5902$ eV.

Take up segments $(1,3)$ and $(5,8)$ and one down segment running from $6$ through $\beta$ to $2$, times in ${\rm eV}^{-1}$. The matrix has arguments $s_i-e_j=-2,-7$ in the first row and $2,-3$ in the second:

$$D_\uparrow=\begin{pmatrix}0.09268&0.05154\\-0.09324&0.05809\end{pmatrix}{\rm eV}^2,\qquad M_\uparrow=\begin{pmatrix}5.7006&-5.0583\\9.1506&9.0958\end{pmatrix}{\rm eV}^{-2}.$$

The determinant is $0.09268\times0.05809+0.05154\times0.09324=0.010190\ {\rm eV}^4$, and for instance $M_{11}=0.05809/0.010190=5.70\ {\rm eV}^{-2}$. The down line has $D_\downarrow=\Delta(4)=-0.03424\ {\rm eV}^2$ and $\eta_\downarrow=-1$. The lengths are $L_\uparrow=5$, $L_\downarrow=4+2=6$, and $O=1+2=3$ from the intervals $(1,2)$ and $(6,8)$. The exponent is $0.8\times11-2\times3=2.8$, so $w=e^{2.8}\times0.010190\times0.03424=5.737\times10^{-3}\ {\rm eV}^6$. The Fock-space trace prints as the same number.

For $G_\uparrow(i\omega_0)$ the differences $e_j-s_i$ belonging to $M_{11},M_{12},M_{21},M_{22}$ are $2,-2,7,3$, and each unit of time is a phase $\pi/10$:

$$-\tfrac1{10}\left[5.7006e^{0.2\pi i}-5.0583e^{-0.2\pi i}+9.1506e^{0.7\pi i}+9.0958e^{0.3\pi i}\right]=-0.0487-2.1086i\ \ {\rm eV}^{-1}.$$

The exact average is $-0.0218-0.9717i$, so a single sample can be off by a factor of two.

Now propose the up segment $(8.5,9.5)$. The next start is at $1+10$, so $l_{\max}=2.5$, and the whole interval overlaps the down segment, $o=1$. With $\Delta(s-e)=0.15128$ and $RMQ=-0.40048$, $r=0.55176\ {\rm eV}^2$. The local factor is $e^{0.8-2}=0.30119$ and the sign is $+$, so $w'/w=0.16619\ {\rm eV}^2$, asserted against the ratio of traces. Then $A_{\rm ins}=(10\times2.5/3)\times0.16619=1.385$. The move is accepted, and its reverse would be accepted with probability $1/1.385=0.72$.

Exact diagonalization gives $\langle H_{\rm hyb}\rangle=-1.012622$ eV, hence $\langle k\rangle=5.06311$. An independent value comes from $Z(z)={\rm Tr}\exp[-\beta(H_0+z\sum_\sigma d^\dagger b+\sum_\sigma b^\dagger d)]=\sum_kz^kZ_k$, evaluated at 64 points on $|z|=1$ and Fourier transformed to yield $P(k)$. Its mean and the Matsubara sum are both $5.06311$, and the program asserts the agreement. With $\chi=0.958215$ eV the variance is $5.06311/2+10\times0.958215/4=2.53156+2.39554=4.9271$, asserted equal to that of $P(k)$. That the variance lies close to the mean here is a numerical fact at these parameters, and the formula does not require it.

The run has 200 000 steps in 40 bins, with acceptance $0.298$ and no negative ratio. Uncertainties are standard errors of the bin means (jackknife for the variance), spins are averaged, and $G(i\omega_n)$ is in ${\rm eV}^{-1}$.

| quantity | Monte Carlo | exact |
|---|---|---|
| $\langle k\rangle$ | $5.125\pm0.044$ | $5.063$ |
| ${\rm var}\,k$ | $4.92\pm0.09$ | $4.93$ |
| $P(2)$ | $0.0764\pm0.0033$ | $0.0788$ |
| $P(5)$ | $0.1747\pm0.0022$ | $0.1755$ |
| $P(8)$ | $0.0739\pm0.0021$ | $0.0718$ |
| $\langle n_\sigma\rangle$ | $0.4739\pm0.0008$ | $0.4734$ |
| $\langle n_\uparrow n_\downarrow\rangle$ | $0.1029\pm0.0014$ | $0.1018$ |
| $G(\tau)$, mean on $(4,6)$ | $-0.1261\pm0.0028$ | $-0.1283$ |
| ${\rm Im}\,G(i\omega_0)$ | $-0.979\pm0.013$ | $-0.972$ |
| ${\rm Im}\,G(i\omega_1)$ | $-0.598\pm0.007$ | $-0.586$ |
| ${\rm Im}\,G(i\omega_2)$ | $-0.448\pm0.007$ | $-0.451$ |

Each comparison is asserted within four standard errors, and the largest deviation is $0.0120/0.0071=1.7$ of them, in ${\rm Im}\,G(i\omega_1)$. The order gives $\langle H_{\rm hyb}\rangle=-2\times5.125/10=-1.025\pm0.009$ eV, which is $1.4$ standard errors from the exact value. The sampled $P(k)$ is low for every $k$ from 1 to 5 and high for every $k$ from 6 to 10. These ten deviations are not independent. They come from one normalized histogram whose first moment is $\langle k\rangle$, and their pattern is the shift of weight that the excess of $0.062$ in $\langle k\rangle$ represents. Whether that excess is a fluctuation can be judged only at the level of $1.4$ standard errors.

## Cost

An insertion proposal needs $2k_\sigma+1$ values of $\Delta$, the product $RMQ$ at $O(k_\sigma^2)$, and an overlap at $O(k_{\bar\sigma})$, with $\bar\sigma$ the other spin. An accepted move updates $M$ at $O(k_\sigma^2)$, against $O(k_\sigma^3)$ for a fresh determinant. A removal proposal needs one element of $M$, the overlap, and a search through the unsorted lists at $O(k_\sigma)$. Measuring $N_\omega$ frequencies costs $O(N_\omega k_\sigma^2)$.

The matrix size is set by $\langle k\rangle=\beta|\langle H_{\rm hyb}\rangle|/2$, which is linear in $\beta$ once the energy has settled to its low-temperature value. In the example the exact orders are $5.06$, $9.76$ and $19.10$ at $\beta=10$, $20$ and $40\ {\rm eV}^{-1}$, while $\langle H_{\rm hyb}\rangle$ moves from $-1.013$ to $-0.955$ eV. Renewing all times takes at least of order $k$ accepted moves, so a fully renewed configuration costs at least of order $k^3$. This is a lower bound, and slow modes add to it. For the run, ${\rm err}^2=2\tau_{\rm int}\,{\rm var}\,k/N_{\rm steps}$ gives $\tau_{\rm int}\approx0.0439^2\times200000/(2\times4.927)\approx39$ steps, far below the bin length of 5000. This is the correlation time of $k$, and other quantities can have longer ones.

## Stability and failure modes

**Round-off in $M$.** Every update adds round-off, so $|MD-1|$ should be checked and $M$ rebuilt at intervals. The largest element found at the ends of the 5000-step bins was $10^{-15}$. One route to a singular $D$ is closed by the structure of the problem. Two neighbouring starts always have an end between them, so as they approach, their rows still differ in that column by the jump $V^2$. Old errors are also forgotten. Regard the stored $M$ as the exact inverse of a slightly wrong matrix $\tilde D$. The update formulas hold for any invertible matrix, so an insertion borders $\tilde D$ with a fresh row and column, and a removal deletes one row and one column. An error in $\tilde D_{ij}$ therefore lasts only while both start $i$ and end $j$ survive. How strongly it shows in $M$ until then depends on the conditioning of $D$, which this run does not bound at other parameters. A wide spread of matrix elements is not by itself a sign of bad conditioning, as a unit matrix with tiny off-diagonal elements shows. At large $\beta$ the value $\Delta(\beta/2)=-\sum_pV_p^2/[2\cosh(\beta\varepsilon_p/2)]$ is exponentially small if no bath level lies near zero. In the example it is $-0.031\ {\rm eV}^2$ against $\Delta(0^+)=-0.361\ {\rm eV}^2$. A tabulated $\Delta(\tau)$ must keep its negative sign in that region, where a small absolute error can reverse it. If noise from a previous DMFT iteration makes it positive somewhere on $(0,\beta)$, it belongs to no real bath and positivity of $w$ is lost. A negative sign alone does not guarantee $w>0$, because for $k_\sigma\ge3$ the expansion of $\det D_\sigma$ contains terms of both signs.

**Weak hybridization.** In the one-level case at leading order in $x$, $P(1)=x^2/4$. In such a configuration $M=\pm2/V^2$, and the estimate is $-(2/\beta V^2)e^{i\omega_ny}$ with $y=(e-s)\bmod\beta$ uniform. The mean of $e^{i\omega_ny}$ is $-2/(i\omega_n\beta)$, so the average is $1/i\omega_n$, the correct isolated-level result. The second moment is $(x^2/4)\cdot4/(\beta^2V^4)=1/V^2$. The estimator stays unbiased while its variance diverges as $V^{-2}$, and at $V=0$ it returns zero. In the worked example each spin has $5.063/2\approx2.5$ pairs on average, far from this regime.

**High frequencies.** The squared modulus of one estimate is $\beta^{-2}\sum M_{ji}M_{j'i'}e^{i\omega_n(x-x')}$, with $x=e_j-s_i$ and $x'=e_{j'}-s_{i'}$. For different index pairs $x-x'$ has a continuous distribution, and those terms vanish at large $n$ by the Riemann–Lebesgue lemma. The variance tends to the constant $\beta^{-2}\langle\sum M_{ji}^2\rangle$ while $|G|$ falls as $1/\omega_n$. Since $\Sigma=i\omega_n-\varepsilon_d-\Delta-1/G$ gives $\delta\Sigma=\delta G/G^2$, the noise in $\Sigma$ grows as $\omega_n^2$. The three lowest frequencies are not yet in this regime. The errors of ${\rm Im}\,G$ are $1.3\%$, $1.2\%$ and $1.4\%$ relative to $|{\rm Im}\,G|$. The absolute errors divided by $|G|^2$ give $0.013$, $0.021$ and $0.032$ eV in $\Sigma$, a growth well below the ratio $1:9:25$ of $\omega_n^2$.

**Trapped spin.** Let $-\varepsilon_d$ and $\varepsilon_d+U$ both be large compared with $1/\beta$, and let the hybridization be weak. As long as the bath does not screen the moment within the time $\beta$, one line is nearly full and the other nearly empty. With a bath level near zero energy this can fail at low temperature, where the two spins exchange roles along the imaginary-time axis. An antisegment of length $l$ in the first costs $e^{\varepsilon_dl}$, and a segment in the second costs $e^{-(\varepsilon_d+U)l}$. Local moves that reverse the moment pass through such unfavourable configurations, which can make mixing slow. The program does not test this regime. Exchanging the two lines is a valid extra move. With equal baths and levels for both spins $w$ is symmetric, and the move is always accepted.

**Outside the assumptions.** Spin-flip or pair-hopping terms do not commute with the occupations, so the local factor is no longer an exponential of lengths and must be computed as a matrix trace. A hybridization that mixes flavours joins their times in one determinant. The modes then need not form open chains, $w$ can be negative, and averages become $\langle X\,{\rm sgn}\,w\rangle/\langle{\rm sgn}\,w\rangle$ under $|w|$. The estimator of $G$ misses any term whose cut trace is nonzero while $w=0$. This happens for an element $G_{ab}$ between flavours that the local Hamiltonian connects and the bath does not, because $M$ has no such element. The relation $\langle k\rangle=-\beta\langle H_{\rm hyb}\rangle/2$ used only the power counting in $\lambda$, and it holds in all these cases with $\langle k\rangle$ taken as the signed average.

## Numbers as computed

```
U = 2.0 eV, ed = -0.8 eV, beta = 10.0 1/eV (T = 1160.5 K)
bath levels (-0.5, 0.7) eV, couplings (0.5, 0.6) eV, sum V^2 = 0.6100 eV^2
chain form: V = 0.7810, e1 = 0.2082, t1 = 0.5902, e2 = -0.0082 eV
Delta(0+) = -0.36135, Delta(beta/2) = -0.03125 eV^2
Delta(iw0) = -0.06959-0.41735j eV, w0 = 0.31416 eV
config up s=[1.0, 5.0] e=[3.0, 8.0], down s=[6.0] e=[2.0] (1/eV)
D_up rows (eV^2): [[0.09268, 0.05154], [-0.09324, 0.05809]]
M_up rows (eV^-2): [[5.7006, -5.0583], [9.1506, 9.0958]]
det D_up = 1.018979e-02 eV^4, D_down = -0.03424 eV^2
L_up = 5.00, L_down = 6.00, O = 3.00 1/eV
weight: segments 5.736696e-03, Fock trace 5.736696e-03 eV^6
G_up(iw0) estimate of this config = -0.0487-2.1086j 1/eV
insert up (8.5,9.5): lmax = 2.50, overlap = 1.00 1/eV
Delta(s-e) = 0.15128, RMQ = -0.40048, r = 0.55176 eV^2
local factor = 0.30119, w'/w = 0.16619 eV^2, acceptance = 1.3849
exact <Hhyb> = -1.012622 eV
<k>: -beta<Hhyb>/2 = 5.063110, Matsubara = 5.063110, from P(k) = 5.063110
int <dH dH> dtau = 0.958215 eV; var k: formula 4.92709, from P(k) 4.92709
beta = 20.0 1/eV: <Hhyb> = -0.97568 eV, <k> = 9.7568
beta = 40.0 1/eV: <Hhyb> = -0.95493 eV, <k> = 19.0987
MC steps = 200000, acceptance = 0.298, negative ratios = 0
largest drift |M D - 1| over 5000 steps = 1.0e-15
<k>: MC 5.1251 +- 0.0439, exact 5.0631 
<Hhyb> from MC order = -1.0250 +- 0.0088 eV
var k: MC 4.924 +- 0.086, exact 4.927
P(0) exact = 0.00904
P(1): MC 0.0343 +- 0.0024, exact 0.0354 
P(2): MC 0.0764 +- 0.0033, exact 0.0788 
P(3): MC 0.1260 +- 0.0033, exact 0.1281 
P(4): MC 0.1626 +- 0.0026, exact 0.1655 
P(5): MC 0.1747 +- 0.0022, exact 0.1755 
P(6): MC 0.1580 +- 0.0026, exact 0.1548 
P(7): MC 0.1179 +- 0.0023, exact 0.1147 
P(8): MC 0.0739 +- 0.0021, exact 0.0718 
P(9): MC 0.0401 +- 0.0017, exact 0.0384 
P(10): MC 0.0188 +- 0.0010, exact 0.0176 
<n> per spin: MC 0.4739 +- 0.0008, exact 0.4734 
<nu nd>: MC 0.1029 +- 0.0014, exact 0.1018 
G(tau) mean over (4.0,6.0) 1/eV: MC -0.1261 +- 0.0028, exact -0.1283 
Re G(iw0): MC -0.0232 +- 0.0042, exact -0.0218 1/eV
Im G(iw0): MC -0.9790 +- 0.0126, exact -0.9717 1/eV
Re G(iw1): MC -0.0092 +- 0.0051, exact -0.0124 1/eV
Im G(iw1): MC -0.5979 +- 0.0071, exact -0.5859 1/eV
Re G(iw2): MC -0.0195 +- 0.0050, exact -0.0145 1/eV
Im G(iw2): MC -0.4480 +- 0.0065, exact -0.4512 1/eV
Bethe U=0: t = 0.5 eV, mu = 0.2 eV, chain of 400 sites
<Hhyb> = -0.760838 eV, E_kin = -0.380419 eV, <k> = 3.80419
```
